# Exponential-only WKB for a rectangular barrier at half height: a program that tests the result

```python
"""Transmission through a rectangular barrier compared with exponential-only WKB.

Result under test: at energy E = V0/2, with equal masses everywhere,
    T / exp(-2 kappa d) = 4 / (1 + q)^2,   q = exp(-2 kappa d),
which tends to 4 for a thick barrier.
V0: barrier height (eV), d: width (nm), E: energy (eV), mass: in electron masses,
k: wave number outside, kappa: decay constant inside (both 1/nm).
Independent road: numerical integration of the Schroedinger equation.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq

# hbar^2 / (2 electron mass) in eV nm^2
H = const.hbar**2 / (2 * const.m_e) / const.e * 1e18
KB = const.k / const.e  # eV/K


def wave_number(kinetic, mass):
    return np.sqrt(kinetic * mass / H)


def transmission(segments, energy, mass, v_right=0.0, max_step=np.inf):
    """Integrate from the transmitted wave back to the source side.

    segments: list of (left end, right end, potential function), left to right.
    """
    k_in = wave_number(energy, mass)
    k_out = wave_number(energy - v_right, mass)
    y = np.array([1.0, 1j * k_out], dtype=complex)
    for left, right, potential in reversed(segments):
        def rhs(x, state, potential=potential):
            curvature = (potential(x) - energy) * mass / H
            return np.array([state[1], curvature * state[0]])
        sol = solve_ivp(rhs, (right, left), y, method="DOP853",
                        rtol=1e-10, atol=1e-12, max_step=max_step)
        assert sol.success
        y = sol.y[:, -1]
    incident = (y[0] + y[1] / (1j * k_in)) / 2
    return k_out / k_in / abs(incident)**2


def rectangular(energy, height, width, mass):
    return transmission([(0.0, width, lambda x: height)], energy, mass)


def closed_form(energy, height, width, mass):
    """Exact rectangular-barrier formula, valid below and above the top."""
    kappa = np.sqrt(complex((height - energy) * mass / H))
    s2 = (np.sinh(kappa * width)**2 / (4 * energy * (height - energy))).real
    return 1 / (1 + height**2 * s2)


def bare_wkb(energy, height, width, mass):
    return np.exp(-2 * wave_number(height - energy, mass) * width)


# ---------------- example parameters (rough typical silicon values) ----------
V0, E, d, mass = 0.30, 0.15, 6.0, 0.19
kappa = wave_number(V0 - E, mass)
k = wave_number(E, mass)
q = bare_wkb(E, V0, d, mass)
T = rectangular(E, V0, d, mass)

# ---------------- half-height law at several widths ---------------------------
lengths = [0.5, 1.0, 2.0, 3.0, 4.0, 6.0]
ratios = []
for width in lengths:
    qw = bare_wkb(E, V0, width, mass)
    ratio = rectangular(E, V0, width, mass) / qw
    assert abs(ratio / (4 / (1 + qw)**2) - 1) < 1e-6
    ratios.append(ratio)
assert all(a < b < 4 for a, b in zip(ratios, ratios[1:]))

q99 = 1 / np.sqrt(0.99) - 1
d99 = -np.log(q99) / (2 * kappa)
ratio99 = rectangular(E, V0, d99, mass) / bare_wkb(E, V0, d99, mass)
assert abs(ratio99 / 4 - 0.99) < 1e-6

# general formula, below and above the barrier top
for energy in (0.03, 0.10, 0.25, 0.40):
    numeric = rectangular(energy, V0, d, mass)
    assert abs(numeric / closed_form(energy, V0, d, mass) - 1) < 1e-6

# ---------------- edge amplitudes from a linear matching problem --------------
def match(energy, width):
    """Solve continuity of psi and psi' at both edges.

    Inside: A exp(-kappa x) + C exp(-kappa (width - x)).
    """
    ko, ki = wave_number(energy, mass), wave_number(V0 - energy, mass)
    s = np.exp(-ki * width)
    matrix = np.array([[1, -1, -s, 0],
                       [-1j * ko, ki, -ki * s, 0],
                       [0, s, 1, -1],
                       [0, -ki * s, ki, -1j * ko]], dtype=complex)
    r, A, C, t = np.linalg.solve(matrix, np.array([-1, -1j * ko, 0, 0]))
    return ko, ki, s, A, C, t


for energy in (0.06, E, 0.22):
    for width in (1.0, d):
        ko, ki, s, A, C, t = match(energy, width)
        t1, t2 = 2 * ko / (ko + 1j * ki), 2 * ki / (ki - 1j * ko)
        rho = (ki + 1j * ko) / (ki - 1j * ko)
        assert abs(C / (A * s) - rho) < 1e-9
        assert abs(t / (A * s) - t2) < 1e-9
        assert abs(A - t1 / (1 - rho**2 * s**2)) < 1e-9
ko, ki, s, A, C, t = match(E, d)
entry_factor, exit_factor = abs(A)**2, abs(t / (A * s))**2
internal_reflection = C / (A * s)
assert abs(entry_factor - 2) < 1e-3 and abs(exit_factor - 2) < 1e-9

# ---------------- thick-barrier prefactor at other energies -------------------
thick = 40.0
prefactors = {}
for x in (0.02, 0.2, 0.4, 0.5, 0.6, 0.8):
    value = (rectangular(x * V0, V0, thick, mass)
             / bare_wkb(x * V0, V0, thick, mass))
    assert abs(value / (16 * x * (1 - x)) - 1) < 1e-5
    prefactors[x] = value
assert max(prefactors, key=prefactors.get) == 0.5 and prefactors[0.02] < 1
x_low, x_high = 0.5 - np.sqrt(3) / 4, 0.5 + np.sqrt(3) / 4
for x in (x_low, x_high):
    value = (rectangular(x * V0, V0, thick, mass)
             / bare_wkb(x * V0, V0, thick, mass))
    assert abs(value - 1) < 1e-5

# ---------------- rounded edges: at half height the ratio falls towards one ---
def rounded(edge, width):
    """Transmission and ratio to the WKB exponential of the same profile."""
    def potential(x):
        return V0 / 2 * (np.tanh((x + width / 2) / edge)
                         - np.tanh((x - width / 2) / edge))
    reach = width / 2 + 15 * edge
    exact = transmission([(-reach, reach, potential)], E, mass,
                         max_step=edge / 2)
    turn = brentq(lambda x: potential(x) - E, 0, width / 2 + 5 * edge)
    action = 2 * quad(lambda x: np.sqrt(max(potential(x) - E, 0) * mass / H),
                      0, turn, limit=200)[0]
    return exact, exact / np.exp(-2 * action)


edges = [0.1, 0.5, 1.0, 2.0]
soft = [rounded(edge, d) for edge in edges]
assert all(a[1] > b[1] for a, b in zip(soft, soft[1:])) and soft[0][1] < 4
slow_edge, slow_width = 8.0, 24.0
slow_ratio = rounded(slow_edge, slow_width)[1]
assert abs(slow_ratio - 1) < 0.1

# ---------------- drain bias: two limiting shapes -----------------------------
bias = 0.5
T_step = transmission([(0.0, d, lambda x: V0)], E, mass, v_right=-bias)
k_drain = wave_number(E + bias, mass)
step_prefactor = (16 * k * kappa**2 * k_drain
                  / ((k**2 + kappa**2) * (k_drain**2 + kappa**2)))
assert abs(T_step / q / step_prefactor - 1) < 1e-3  # corrections of order q
T_tilt = transmission([(0.0, d, lambda x: V0 - bias * x / d)], E, mass,
                      v_right=-bias)
x_turn = (V0 - E) * d / bias
tilt_action = quad(lambda x: np.sqrt(max(V0 - E - bias * x / d, 0) * mass / H),
                   0, x_turn)[0]
wkb_tilt = np.exp(-2 * tilt_action)

# ---------------- heavy valleys, non-parabolic band, gap ----------------------
heavy = 0.92
T_heavy = rectangular(E, V0, d, heavy)
heavy_ratio = T_heavy / bare_wkb(E, V0, d, heavy)
alpha = 0.5  # 1/eV
kappa_np = kappa * np.sqrt(1 - alpha * (V0 - E))
nonparabolic_gain = np.exp(2 * (kappa - kappa_np) * d)
gap = 1.12
window = V0 + bias - gap  # positive would open band-to-band tunnelling

# ---------------- thermal average, one transverse mode ------------------------
fermi = 0.05


def thermal(temperature):
    """Share of conductance from below the top, and mean error of bare WKB."""
    kt = KB * temperature

    def weight(energy):
        return 1 / (4 * kt * np.cosh((energy - fermi) / (2 * kt))**2)

    def integral(function, low, high):
        points = [fermi] if low < fermi < high else None
        return quad(lambda e: function(e, V0, d, mass) * weight(e), low, high,
                    points=points, limit=400, epsabs=0, epsrel=1e-8)[0]
    below = integral(closed_form, 0, V0)
    above = integral(closed_form, V0, V0 + 30 * kt)
    below_wkb = integral(bare_wkb, 0, V0)
    return below / (below + above), below / below_wkb, below + above


# ---------------- output ------------------------------------------------------
print(f"barrier height V0 = {V0:.2f} eV, energy E = {E:.2f} eV")
print(f"channel length d = {d:.1f} nm, mass = {mass:.2f} electron masses")
print(f"hbar^2/(2 m_e) = {H:.6f} eV nm^2")
print(f"k = {k:.4f} 1/nm, kappa = {kappa:.4f} 1/nm")
print(f"decay length 1/kappa = {1 / kappa:.3f} nm")
print(f"kappa d = {kappa * d:.4f} (no unit)")
print(f"exponential-only WKB transmission = {q:.4e}")
print(f"numerically integrated transmission = {T:.4e}")
print(f"ratio = {T / q:.5f}, shortfall from four = {4 - T / q:.2e}")
print(f"entry density factor = {entry_factor:.5f}")
print(f"exit density factor = {exit_factor:.5f}")
print(f"internal reflection amplitude = {internal_reflection.real:.4f}"
      f" + {internal_reflection.imag:.4f} i")
for width, ratio in zip(lengths, ratios):
    print(f"length {width:.1f} nm: kappa d = {kappa * width:.3f},"
          f" ratio = {ratio:.4f}")
print(f"99% of four reached at d = {d99:.3f} nm, kappa d = {kappa * d99:.3f}")
for x, value in prefactors.items():
    print(f"thick barrier ({thick:.0f} nm), E/V0 = {x:.2f}: ratio = {value:.4f}")
print(f"thick-limit ratio is one at E/V0 = {x_low:.4f} and {x_high:.4f}")
print(f"  that is at E = {x_low * V0:.4f} eV and {x_high * V0:.4f} eV")
for edge, (exact, ratio) in zip(edges, soft):
    print(f"tanh edge length {edge:.1f} nm: T = {exact:.3e},"
          f" ratio to own WKB = {ratio:.3f}")
print(f"edge {slow_edge:.0f} nm, width {slow_width:.0f} nm:"
      f" ratio to own WKB = {slow_ratio:.3f}")
print(f"drain bias = {bias:.2f} V, mean field = {bias / d * 10:.3f} MV/cm")
print(f"drop at drain edge: T = {T_step:.3e}, ratio = {T_step / q:.3f}")
print(f"uniform field: T = {T_tilt:.3e}, own WKB = {wkb_tilt:.3e},"
      f" ratio = {T_tilt / wkb_tilt:.3f}")
print(f"uniform field: tunnelling distance = {x_turn:.2f} nm")
print(f"mass {heavy:.2f}: T = {T_heavy:.3e}, ratio = {heavy_ratio:.5f}")
print(f"non-parabolicity {alpha:.1f} 1/eV: exponential grows by factor"
      f" {nonparabolic_gain:.3f}")
print(f"gap = {gap:.2f} eV, band-to-band window = {window:.2f} eV"
      " (negative: closed)")
print(f"source Fermi level = {fermi:.2f} eV above band edge")
for temperature in (300, 77):
    share, error, total = thermal(temperature)
    print(f"{temperature} K: kT = {KB * temperature * 1000:.2f} meV,"
          f" mean transmission = {total:.3e}")
    print(f"  share below barrier top = {100 * share:.2f} %,"
          f" exact/WKB below top = {error:.3f}")
print("all good")
```

Printed output:

```
barrier height V0 = 0.30 eV, energy E = 0.15 eV
channel length d = 6.0 nm, mass = 0.19 electron masses
hbar^2/(2 m_e) = 0.038100 eV nm^2
k = 0.8649 1/nm, kappa = 0.8649 1/nm
decay length 1/kappa = 1.156 nm
kappa d = 5.1893 (no unit)
exponential-only WKB transmission = 3.1088e-05
numerically integrated transmission = 1.2435e-04
ratio = 3.99975, shortfall from four = 2.49e-04
entry density factor = 1.99988
exit density factor = 2.00000
internal reflection amplitude = 0.0000 + 1.0000 i
length 0.5 nm: kappa d = 0.432, ratio = 1.9807
length 1.0 nm: kappa d = 0.865, ratio = 2.8858
length 2.0 nm: kappa d = 1.730, ratio = 3.7598
length 3.0 nm: kappa d = 2.595, ratio = 3.9558
length 4.0 nm: kappa d = 3.460, ratio = 3.9921
length 6.0 nm: kappa d = 5.189, ratio = 3.9998
99% of four reached at d = 3.059 nm, kappa d = 2.645
thick barrier (40 nm), E/V0 = 0.02: ratio = 0.3136
thick barrier (40 nm), E/V0 = 0.20: ratio = 2.5600
thick barrier (40 nm), E/V0 = 0.40: ratio = 3.8400
thick barrier (40 nm), E/V0 = 0.50: ratio = 4.0000
thick barrier (40 nm), E/V0 = 0.60: ratio = 3.8400
thick barrier (40 nm), E/V0 = 0.80: ratio = 2.5600
thick-limit ratio is one at E/V0 = 0.0670 and 0.9330
  that is at E = 0.0201 eV and 0.2799 eV
tanh edge length 0.1 nm: T = 1.245e-04, ratio to own WKB = 3.441
tanh edge length 0.5 nm: T = 1.396e-04, ratio to own WKB = 2.103
tanh edge length 1.0 nm: T = 2.157e-04, ratio to own WKB = 1.520
tanh edge length 2.0 nm: T = 8.244e-04, ratio to own WKB = 1.233
edge 8 nm, width 24 nm: ratio to own WKB = 1.051
drain bias = 0.50 V, mean field = 0.833 MV/cm
drop at drain edge: T = 9.707e-05, ratio = 3.122
uniform field: T = 1.788e-01, own WKB = 1.255e-01, ratio = 1.425
uniform field: tunnelling distance = 1.80 nm
mass 0.92: T = 4.826e-10, ratio = 4.00000
non-parabolicity 0.5 1/eV: exponential grows by factor 1.487
gap = 1.12 eV, band-to-band window = -0.32 eV (negative: closed)
source Fermi level = 0.05 eV above band edge
300 K: kT = 25.85 meV, mean transmission = 4.659e-05
  share below barrier top = 50.99 %, exact/WKB below top = 1.589
77 K: kT = 6.64 meV, mean transmission = 3.750e-06
  share below barrier top = 100.00 %, exact/WKB below top = 2.335
all good
```
